# Projected-commutator DIIS: a thin, gauge-invariant residual for self-consistent exact exchange, part 1

(Sections cited here and not found follow in the second part.)

## First half: from the orbital gauge to a thin residual

A self-consistent calculation with exact exchange has to find occupied orbitals and an effective Hamiltonian that agree with each other. Direct inversion in the iterative subspace (DIIS) speeds up the search by combining results of earlier cycles. Two obstacles arise in a large basis. The density matrix and its commutator with the Hamiltonian are too big to store as full square arrays. The occupied orbitals are small enough, but they are fixed only up to a rotation among themselves. This problem constructs quantities that have the size of the orbitals and are free of that ambiguity.

**Setting.** Hartree atomic units are used. The basis has $n$ orthonormal functions; a nonorthogonal atomic basis is first orthonormalised. The $N$ occupied orbitals are the columns of an $n\times N$ matrix $\Psi$ with $\Psi^\dagger\Psi=1$. Occupations are integers, so the density matrix and its complement are projectors,

$$P=\Psi\Psi^\dagger,\qquad Q=1-P,\qquad P^2=P,\qquad PQ=0 .$$

For a closed shell, $P$ describes the spatial orbitals, each holding two electrons. The Hamiltonian $H=H[P]$ is Hermitian and depends smoothly on $P$. In restricted Hartree–Fock theory it is

$$H[P]=h+2J[P]-K[P],$$

with $h$ the one-electron part, $J$ the Coulomb and $K$ the exchange matrix. A second set of $N$ orthonormal orbitals, the columns of $\Phi_0$, is chosen once and then kept. These are the reference orbitals, for instance those of a converged semilocal calculation. Their overlap with the current orbitals is

$$S=\Psi^\dagger\Phi_0 ,$$

an $N\times N$ matrix with smallest singular value $s$. The norm $\|A\|=\sqrt{\mathrm{Tr}\,A^\dagger A}$ is the Frobenius norm.

### (a) The gauge

Let $U$ be any unitary $N\times N$ matrix. Show that replacing $\Psi$ by $\Psi U$ leaves $P$ unchanged, and find how $Q H\Psi$, the usual orbital residual, transforms. Why does this matter for a method that combines several cycles?

**Solution.** Since $UU^\dagger=1$,

$$(\Psi U)(\Psi U)^\dagger=\Psi UU^\dagger\Psi^\dagger=\Psi\Psi^\dagger=P .$$

Hence $Q$ and $H[P]$ are unchanged too, and the orbital residual becomes

$$QH(\Psi U)=(QH\Psi)\,U .$$

Its norm is invariant, because $\mathrm{Tr}\,U^\dagger A^\dagger A U=\mathrm{Tr}\,A^\dagger A$. For a single cycle the residual is therefore a sound measure of error.

Two cycles are a different matter. If the orbitals of cycles 1 and 2 are rotated by $U_1$ and $U_2$, and $A_k=Q_kH_k\Psi_k$ are their residuals, the inner product changes as

$$\mathrm{Tr}\,A_1^\dagger A_2\;\to\;\mathrm{Tr}\,U_1^\dagger A_1^\dagger A_2U_2=\mathrm{Tr}\,A_1^\dagger A_2\,U_2U_1^\dagger .$$

Unless $U_1=U_2$, this is in general a different number. An eigensolver may return any sign or phase for an orbital and any rotation within a degenerate set. A localisation procedure may rotate all orbitals. None of this is physical, yet it would change the DIIS coefficients. Sums such as $\alpha_1\Psi_1+\alpha_2\Psi_2$ suffer in the same way: with $\Psi_2=-\Psi_1$ the two cycles hold the same density matrix, but their equal-weight average vanishes.

### (b) Projecting the reference

Define $\Phi=P\Phi_0$. Show that $\Phi$ is independent of the gauge, that among all matrices $\Psi a$ it is the closest to $\Phi_0$, and that it determines $P$ if $s>0$.

**Solution.** The definition contains only $P$ and the fixed $\Phi_0$, so part (a) gives the invariance. It can also be seen factor by factor. From

$$\Phi=\Psi\Psi^\dagger\Phi_0=\Psi S \tag{1}$$

and $\Psi\to\Psi U$, $S\to U^\dagger S$, the product becomes $\Psi UU^\dagger S=\Psi S$. The overlap undoes whatever rotation the orbitals carry.

For the second claim, split the reference as $\Phi_0=P\Phi_0+Q\Phi_0=\Psi S+Q\Phi_0$. Then

$$\Phi_0-\Psi a=Q\Phi_0+\Psi(S-a).$$

The two terms are orthogonal because $Q\Psi=0$, and $\Psi^\dagger\Psi=1$, so

$$\|\Phi_0-\Psi a\|^2=\|Q\Phi_0\|^2+\|S-a\|^2 .$$

The minimum lies at $a=S$, that is, at $\Psi a=\Phi$. Projection thus picks from the occupied space the orbitals that most resemble the reference.

The columns of $\Phi$ are not orthonormal in general. Their overlap is

$$\Phi^\dagger\Phi=S^\dagger\Psi^\dagger\Psi S=S^\dagger S .$$

If $s>0$, $S$ is invertible, and $\Psi=\Phi S^{-1}$. Substituting this into $P$ gives

$$P=\Phi S^{-1}(S^{-1})^\dagger\Phi^\dagger=\Phi(S^\dagger S)^{-1}\Phi^\dagger=\Phi(\Phi^\dagger\Phi)^{-1}\Phi^\dagger . \tag{2}$$

Nothing about $P$ has been lost. If $s=0$, some combination of occupied orbitals is orthogonal to the whole reference; it is missing from $\Phi$, and equation (2) is not available.

### (c) The condition for self-consistency

Let $C=[H,P]=HP-PH$ and $G=QH\Psi$. Show that

$$C=G\Psi^\dagger-\Psi G^\dagger,\qquad \|C\|^2=2\|G\|^2 ,$$

and that, in restricted Hartree–Fock theory, $C=0$ is the condition for a stationary energy.

**Solution.** Insert $1=P+Q$ to the left of $HP$ and to the right of $PH$:

$$C=(P+Q)HP-PH(P+Q)=QHP-PHQ .$$

The $PHP$ terms have cancelled. Now $QHP=QH\Psi\Psi^\dagger=G\Psi^\dagger$, and $PHQ$ is its Hermitian conjugate $\Psi G^\dagger$. This is the first formula. It also shows that $C$ is anti-Hermitian, $C^\dagger=-C$.

For the norm, note that $G\Psi^\dagger$ has its columns in the empty space and $\Psi G^\dagger$ has them in the occupied space. Their inner product vanishes, since $(G\Psi^\dagger)^\dagger\Psi G^\dagger=\Psi G^\dagger\Psi G^\dagger$ and $G^\dagger\Psi=\Psi^\dagger HQ\Psi=0$. Each term has norm $\|G\|$, because $\mathrm{Tr}\,\Psi G^\dagger G\Psi^\dagger=\mathrm{Tr}\,G^\dagger G$, and the second term is the conjugate of the first. The squares add to $2\|G\|^2$.

For the energy, write $E=2\,\mathrm{Tr}\,hP+\mathrm{Tr}\,P(2J[P]-K[P])$ plus the nuclear repulsion. The two-electron term is a symmetric quadratic form in $P$, so varying either factor gives the same result:

$$\delta E=2\,\mathrm{Tr}\,h\,\delta P+2\,\mathrm{Tr}\,(2J[P]-K[P])\,\delta P=2\,\mathrm{Tr}\,H\,\delta P .$$

An infinitesimal unitary rotation $e^{k}$ of the orbitals, with $k^\dagger=-k$, changes $P$ by $\delta P=[k,P]$. By cyclic permutation,

$$\delta E=2\,\mathrm{Tr}(HkP-HPk)=2\,\mathrm{Tr}\,k(PH-HP)=-2\,\mathrm{Tr}\,kC .$$

If $C=0$ the energy is stationary. Conversely, the choice $k=C$ gives $\delta E=-2\,\mathrm{Tr}\,C^2=2\|C\|^2$, which vanishes only for $C=0$. Stationary does not mean lowest: the condition holds whenever $P$ is built from $N$ eigenvectors of its own $H[P]$, whether or not these are the lowest, so the choice of occupied states is a separate matter. Occupying other eigenvectors of an already converged $H$ does not by itself give $C=0$, because $H[P]$ changes with $P$.

### (d) The thin residual

Apply the commutator to the reference, $R=C\Phi_0$. Express $R$ through $\Psi$, $H\Psi$ and $\Phi_0$ without forming any $n\times n$ matrix and without applying $H$ to $\Phi_0$.

**Solution.** From the definition,

$$R=HP\Phi_0-PH\Phi_0=H\Psi(\Psi^\dagger\Phi_0)-\Psi(\Psi^\dagger H\Phi_0).$$

Because $H$ is Hermitian, $\Psi^\dagger H=(H\Psi)^\dagger$. Hence

$$R=(H\Psi)\,S-\Psi\,\big[(H\Psi)^\dagger\Phi_0\big]. \tag{3}$$

Every factor is $n\times N$ or $N\times N$. Besides $H\Psi$, the evaluation needs four matrix products, each with $nN^2$ multiplications: two overlaps with $\Phi_0$ and two products back to size $n\times N$.

The saving in applications of $H$ is significant for exact exchange. For real-space orbitals $\psi_j$, the exchange operator acts as

$$(K\psi_i)(\mathbf r)=\sum_{j=1}^{N}\psi_j(\mathbf r)\int\frac{\psi_j^*(\mathbf r')\,\psi_i(\mathbf r')}{|\mathbf r-\mathbf r'|}\,d^3r' ,$$

so treating $N$ general functions requires potentials for $N^2$ pair densities when nothing is screened or compressed. For the occupied orbitals themselves $N(N+1)/2$ potentials suffice, because the pairs $ij$ and $ji$ have complex-conjugate densities. Equation (3) needs $K$ only on the occupied orbitals and spares a second round on the reference.

$R$ contains only $H$, $P$ and $\Phi_0$ and is therefore gauge invariant. The orbitals used in (3) may be canonical in one cycle and localised in the next, as suits the exchange routine.

Equation (3) was tested on formaldehyde, the molecule of part (i). A dense projector was obtained from a matrix sign iteration, which uses no orbitals, and the orbitals on the thin side were given a random complex rotation. The raw residual changed by 1.518 times its own norm. The thin residual, of norm 0.0333 hartree, agreed with the dense commutator applied to $\Phi_0$ to within $2.3\times10^{-14}$ hartree.

### (e) Does a small thin residual guarantee a small commutator?

$R$ has fewer entries than $C$. Find a lower and an upper bound on $\|R\|^2/\|C\|^2$ for given $s$ when $C\neq0$, and decide when $R=0$ implies $C=0$.

**Solution.** Apply the first formula of part (c) to $\Phi_0$:

$$R=G\Psi^\dagger\Phi_0-\Psi G^\dagger\Phi_0=GS-\Psi G^\dagger\Phi_0 .$$

The first term lies in the empty space and the second in the occupied space, so they are orthogonal. Since $G=QG$, one may write $G^\dagger\Phi_0=G^\dagger Q\Phi_0$. Therefore

$$\|R\|^2=\|GS\|^2+\|G^\dagger Q\Phi_0\|^2 . \tag{4}$$

To see the weights, choose orthonormal vectors that diagonalise the two matrices involved. Let $u_i$ be the eigenvectors of $SS^\dagger$, with eigenvalues $c_i^2$. Let $w_a$ be the eigenvectors of $Q\Phi_0\Phi_0^\dagger Q$ in the empty space, with eigenvalues $t_a^2$. With $g_{ai}=w_a^\dagger Gu_i$,

$$\|GS\|^2=\mathrm{Tr}\,G\,SS^\dagger G^\dagger=\sum_{ai}c_i^2|g_{ai}|^2,$$

$$\|G^\dagger Q\Phi_0\|^2=\mathrm{Tr}\,G^\dagger\,Q\Phi_0\Phi_0^\dagger Q\,G=\sum_{ai}t_a^2|g_{ai}|^2 .$$

Together with $\|C\|^2=2\sum_{ai}|g_{ai}|^2$ this gives

$$\frac{\|R\|^2}{\|C\|^2}=\frac{\sum_{ai}(c_i^2+t_a^2)\,|g_{ai}|^2}{2\sum_{ai}|g_{ai}|^2}. \tag{5}$$

The possible values of $t_a^2$ follow from those of $c_i^2$. The nonzero eigenvalues of $AA^\dagger$ and $A^\dagger A$ coincide. With $A=Q\Phi_0$,

$$A^\dagger A=\Phi_0^\dagger Q\Phi_0=\Phi_0^\dagger\Phi_0-\Phi_0^\dagger P\Phi_0=1-S^\dagger S .$$

So the nonzero $t_a^2$ are the nonzero values of $1-c_i^2$. Since $A^\dagger A$ has no negative eigenvalue, $s^2\le c_i^2\le1$, and consequently $0\le t_a^2\le1-s^2$. Inserting the extremes into (5) yields

$$\frac{s^2}{2}\;\le\;\frac{\|R\|^2}{\|C\|^2}\;\le\;1-\frac{s^2}{2}. \tag{6}$$

The lower bound can be read as an error guarantee, $\|C\|\le\sqrt2\,\|R\|/s$. If $s>0$, then $R=0$ implies $C=0$; the converse is immediate from $R=C\Phi_0$. When reference and occupied orbitals span the same space, $s=1$, the bounds meet, and $\|R\|=\|C\|/\sqrt2$.

The condition $s>0$ cannot be dropped. Take $N=1$ and, in hartree,

$$H=\begin{pmatrix}0&0.3&0\\0.3&1&0\\0&0&2\end{pmatrix},\quad \Psi=\begin{pmatrix}1\\0\\0\end{pmatrix},\quad \Phi_0=\begin{pmatrix}0\\0\\1\end{pmatrix}.$$

The commutator has the two nonzero entries $C_{21}=0.3$ and $C_{12}=-0.3$, so $\|C\|=0.3\sqrt2=0.4243$ hartree. Its third column is zero, hence $R=C\Phi_0=0$. Here the reference has a different symmetry from the occupied state, and the residual reports convergence where there is none. With several orbitals, of which only some have the wrong symmetry, $R$ need not vanish. For $s=0$ and $n>2N$, however, the guarantee is always lost: at most $N$ of the $t_a$ are nonzero, so some pair has $c_i=t_a=0$, and by (5) its $g_{ai}$ contributes to $C$ but not to $R$. The value of $s$ should be monitored along with $\|R\|$.

The bounds (6) were tested on 300 random complex cases with $s$ between 0.024 and 1.000. The observed ratios ran from 0.261 to 0.500 and stayed away from the upper bound at small $s$. Equation (5) explains the tendency. In these cases $H$ had no preferred direction, so all $|g_{ai}|^2$ have the same mean, and averaging (5) gives

$$\frac12\Big[1-\Big(\frac1N-\frac1{n-N}\Big)\sum_i(1-c_i^2)\Big].$$

This is at most one half when $n>2N$, as it was here.

## Second half: extrapolation, its errors and a molecule

The symbols carried over are these. $\Psi$ holds $N$ orthonormal occupied orbitals in an orthonormal basis of size $n$; $P=\Psi\Psi^\dagger$ and $Q=1-P$. The fixed orthonormal reference is $\Phi_0$, and $s$ is the smallest singular value of $S=\Psi^\dagger\Phi_0$. The commutator is $C=[H[P],P]$. The two thin matrices

$$\Phi=P\Phi_0=\Psi S,\qquad R=C\Phi_0=(H\Psi)S-\Psi[(H\Psi)^\dagger\Phi_0]$$

do not depend on rotations of $\Psi$. For $s>0$, $\Phi$ determines $P$, and $R=0$ is equivalent to $C=0$. An index $k$ now labels the cycles kept in the DIIS history, and an asterisk marks a fixed expansion point.

### (f) The extrapolation

DIIS seeks coefficients with $\sum_k\alpha_k=1$ that minimise $\|\sum_k\alpha_kR_k\|$. Derive the equations for real $\alpha_k$, explain why they should be real, and show what the combination $\tilde\Phi=\sum_k\alpha_k\Phi_k$ means for the density matrix.

**Solution.** All $\Phi_k$ are projections of the same reference. Therefore

$$\tilde\Phi=\sum_k\alpha_kP_k\Phi_0=D\,\Phi_0,\qquad D=\sum_k\alpha_kP_k . \tag{7}$$

Combining thin matrices is the same as combining density matrices and then projecting the reference. The same holds for the residuals: $\sum_k\alpha_kR_k=(\sum_k\alpha_kC_k)\Phi_0$. Both statements need a common $\Phi_0$. If the reference is changed during a run, the stored matrices must be recomputed or discarded.

Real coefficients make $D$ Hermitian, as a density matrix must be. Their sum fixes the electron number, since $\mathrm{Tr}\,D=\sum_k\alpha_kN=N$. For real $\alpha_k$,

$$\Big\|\sum_k\alpha_kR_k\Big\|^2=\sum_{ij}\alpha_i\alpha_j\,\mathrm{Tr}\,R_i^\dagger R_j=\sum_{ij}\alpha_i\alpha_jB_{ij},\qquad B_{ij}=\mathrm{Re}\,\mathrm{Tr}\,R_i^\dagger R_j .$$

The imaginary part drops out because $\mathrm{Tr}\,R_j^\dagger R_i$ is the complex conjugate of $\mathrm{Tr}\,R_i^\dagger R_j$; it is antisymmetric in $i,j$, while $\alpha_i\alpha_j$ is symmetric.

The constraint is added with a multiplier $\lambda$. Differentiating $\sum_{ij}\alpha_i\alpha_jB_{ij}-2\lambda(\sum_i\alpha_i-1)$ with respect to $\alpha_i$ gives

$$\sum_jB_{ij}\alpha_j=\lambda\quad\text{for every }i .$$

If $B$ is invertible and $e$ is the vector of ones, then $\alpha=\lambda B^{-1}e$. The constraint $e^{T}\alpha=1$ fixes $\lambda$, and

$$\alpha=\frac{B^{-1}e}{e^{T}B^{-1}e}.$$

With two cycles this reduces to $\alpha_1=(B_{22}-B_{12})/(B_{11}+B_{22}-2B_{12})$ and $\alpha_2=1-\alpha_1$. The off-diagonal element $B_{12}$ is what an uncontrolled gauge would corrupt.

Near convergence the residuals have very different sizes and $B$ becomes ill conditioned. Forming $B$ squares the condition number of the set of residuals, which can be avoided by eliminating the constraint. With $m$ stored cycles and $\alpha_m=1-\sum_{k<m}\alpha_k$,

$$\sum_k\alpha_kR_k=R_m+\sum_{k<m}\alpha_k(R_k-R_m),$$

which is an unconstrained linear least-squares problem that can be solved without forming $B$. For complex residuals, real and imaginary parts are stacked so that the coefficients remain real.

We now have thin, gauge-invariant matrices $\Phi$ and $R$, bounds that relate $R$ to the full commutator, and equations for the DIIS coefficients. It remains to return from the extrapolated matrix to a projector and find the error, to compare the method with full-commutator DIIS in coefficients and cost, and to apply it to formaldehyde.
